Effective Density of States of a Fourfold Degenerate Two-Dimensional Conduction Band

**Problem**

The conduction band of a monolayer semiconductor has its minimum at energy Ec in two separate valleys of k-space. Near each minimum the band is parabolic and isotropic, with effective mass m = 0.5 m0, where m0 is the free-electron mass. Each valley holds two spin states of equal energy, so the band edge is fourfold degenerate. The temperature is T = 300 K.

(a) Find the effective density of states Nc, in electrons per square centimetre. It is defined by the density n of a dilute electron gas in thermal equilibrium:

n = Nc exp[(EF − Ec)/(kB T)], for Ec − EF ≫ kB T.

Here EF is the Fermi level and kB is Boltzmann's constant.

(b) Doping or a gate sets the density of mobile electrons to 1×10¹² cm⁻², and then to 1×10¹³ cm⁻². Where does the Fermi level lie in each case?

The electrons are treated as independent: each occupies a band state, and their mutual repulsion does not alter the band.

**A tempting solution of part (a)**

A familiar formula gives the density of states of a two-dimensional electron gas as m/(πħ²) per unit area and energy. Multiplying by the thermal energy gives the effective density of one valley:

m kB T/(πħ²)
= 0.5 × 9.109×10⁻³¹ kg × 4.142×10⁻²¹ J / [π × (1.0546×10⁻³⁴ J s)²]
= 5.40×10¹⁶ m⁻²
= 5.40×10¹² cm⁻².

The band edge is fourfold degenerate, so the result is multiplied by four:

Nc = 4 × 5.40×10¹² cm⁻² = 2.16×10¹³ cm⁻².

The units are right, the arithmetic is right, and each formula is right for some system. The answer is nevertheless twice too large.

**Where the fault lies**

The expression m/(πħ²) already contains a factor of two for spin. The fourfold degeneracy of the problem contains the same factor, because it was obtained as two valleys times two spins. The product therefore counts spin twice:

(2 spins) × (2 valleys × 2 spins) = 8 copies of the band, where the problem has 4.

Dividing by two at the end would repair the number, but it would not show why the familiar formula contains spin. For that, the states must be counted from the start with the degeneracy kept visible.

**Counting the states**

Take a square of side L and require each wave exp(i k·r) to repeat after a distance L in both directions. Then exp(i kx L) = 1 and exp(i ky L) = 1, so

kx = 2πj/L, ky = 2πl/L, with j and l integers.

The allowed points form a square lattice in k-space, and each point occupies an area (2π/L)². Periodic boundaries are a counting device: for a large sample, the density of states per area does not depend on the treatment of the edges.

In one valley, with k measured from its minimum,

E = Ec + ħ²k²/(2m).

States with energy below E lie inside a circle whose radius satisfies

k² = 2m(E − Ec)/ħ².

The number of k-points inside is the area of the circle divided by the area per point:

πk²/(2π/L)² = L² k²/(4π).

Let g be the number of copies of the band with the same energy, counting both spins and valleys. The number of states below E per unit area is then

N(E) = g k²/(4π)
= [g/(4π)] × 2m(E − Ec)/ħ²
= g m(E − Ec)/(2πħ²).

The density of states is the derivative with respect to energy:

D = dN/dE = g m/(2πħ²), for E > Ec.

It is constant because the area of a circle grows as k², and so does the energy. Setting g = 2, for one valley with two spins, gives D = m/(πħ²). This is the familiar formula, and its missing 2 in the denominator is the spin factor.

**From the density of states to Nc**

The mean occupation of a state of energy E is the Fermi function

f(E) = 1/{exp[(E − EF)/(kB T)] + 1}.

In a dilute gas, EF lies many kB T below Ec. The exponential is then much larger than 1 for every state of the band, and the 1 can be dropped:

f(E) ≈ exp[−(E − EF)/(kB T)].

The density is the sum of occupations over all states:

n = ∫ from Ec to ∞ of D exp[−(E − EF)/(kB T)] dE.

Put x = (E − Ec)/(kB T). Then dE = kB T dx and E − EF = kB T x + Ec − EF, so

n = D kB T exp[(EF − Ec)/(kB T)] ∫₀^∞ exp(−x) dx.

The integral equals 1. Comparison with the definition of Nc gives

Nc = D kB T = g m kB T/(2πħ²).

The upper limit was set to infinity although a real band has a finite width. This is harmless here: the fraction of the integral from energies more than 0.5 eV above the edge is exp(−0.5/0.02585), about 4×10⁻⁹.

The formula has a direct reading. Nc is the number of states per area in the lowest kB T of the band. It is not the total number of states in the band, nor an upper limit on n.

**Answer to part (a)**

With g = 4,

D = 4 × 0.5 × 9.109×10⁻³¹ kg / [2π × (1.0546×10⁻³⁴ J s)²]
= 2.607×10³⁷ J⁻¹ m⁻².

Multiplying by 1.602×10⁻¹⁹ J/eV and by 10⁻⁴ m²/cm² gives

D = 4.177×10¹⁴ eV⁻¹ cm⁻².

At 300 K the thermal energy is kB T = 0.02585 eV, so

Nc = 4.177×10¹⁴ × 0.02585 cm⁻² = 1.08×10¹³ cm⁻².

To two figures, the effective density is 1.1×10¹³ cm⁻², or 1.1×10¹⁷ m⁻².

A second form of the result uses the thermal wavelength

λ = h/√(2πm kB T).

Since h = 2πħ, its square is

λ² = 4π²ħ²/(2πm kB T) = 2πħ²/(m kB T),

and therefore Nc = g/λ². Here λ = 6.086 nm, and 4/(6.086×10⁻⁷ cm)² is again 1.08×10¹³ cm⁻². Each copy of the band contributes 1/λ² = 2.70×10¹² cm⁻² to Nc.

The replacement of discrete states by an area in k-space was tested by direct summation. For a periodic square of side 200 nm, adding the Boltzmann factors of the individual k-points gives 1.0799×10¹³ cm⁻², the same as the formula to the digits shown. The agreement is reasonable because the points are 2π/L = 0.031 nm⁻¹ apart, while the Boltzmann factor falls to 1/e at k = √(2m kB T)/ħ = 0.58 nm⁻¹.

The number 2.16×10¹³ cm⁻² answers a different question. If a material has four equivalent valleys, each with two spins, then g = 8 and that larger value is correct. The word "fourfold" therefore needs its convention stated. In the dilute limit, using a value of Nc twice too large at fixed n places the Fermi level too low by kB T ln 2 = 17.9 meV.

**Part (b): the Fermi level at any density**

It is tempting to invert the defining relation and write EF − Ec = kB T ln(n/Nc). That relation holds for a dilute gas, and the larger density in the problem is close to Nc. The full Fermi function must be kept.

Write η = (EF − Ec)/(kB T), and use x as before:

n = Nc ∫₀^∞ dx/[1 + exp(x − η)].

Multiply the numerator and denominator of the integrand by exp(η − x):

1/[1 + exp(x − η)] = exp(η − x)/[1 + exp(η − x)].

The right-hand side is −d/dx of ln[1 + exp(η − x)], since differentiating the exponential supplies a factor −1. The integral is therefore the logarithm at x = 0 minus its value at infinity, which is ln 1 = 0:

n = Nc ln[1 + exp(η)].

To solve for the Fermi level, divide by Nc, take the exponential of both sides and subtract 1:

exp(n/Nc) − 1 = exp(η),

EF − Ec = kB T ln[exp(n/Nc) − 1].

Two limits show what this contains. If n ≪ Nc, then exp(n/Nc) − 1 ≈ n/Nc, and the dilute relation returns. If n ≫ Nc, the 1 is negligible and

EF − Ec ≈ kB T n/Nc = n/D.

The temperature has cancelled: the electrons fill the band from the bottom up to EF, as they would at absolute zero. Between these limits, at EF = Ec, the density is Nc ln 2 = 7.49×10¹² cm⁻².

For n = 1×10¹² cm⁻², n/Nc = 0.0926 and

EF − Ec = 25.85 meV × ln[exp(0.0926) − 1] = −60.3 meV.

The dilute relation gives −61.5 meV, an error of 1.2 meV.

For n = 1×10¹³ cm⁻², n/Nc = 0.926 and

EF − Ec = 25.85 meV × ln[exp(0.926) − 1] = +10.9 meV.

The dilute relation gives −2.0 meV. It puts the Fermi level below the band edge when it is in fact above it. Used in the other direction, with the correct Fermi level inserted, it predicts a density 65 % above the actual one. At the lower density the corresponding excess is 4.8 %.

The cause is the Pauli principle. From exp(η) = exp(n/Nc) − 1, the occupation of a state at the band edge is

f(Ec) = exp(η)/[1 + exp(η)] = 1 − exp(−n/Nc).

This is 0.09 at the lower density and 0.60 at the higher. In the second case the lowest states are more than half full, and further electrons must largely go into higher ones. The Boltzmann factor ignores this and even exceeds 1 at the band edge once EF > Ec.

The filling law was also tested against sums of the Fermi function over the k-points of the 200 nm square, for η = −4, −1, 0, 1 and 3. The relative differences were below 10⁻⁶.

**What changes Nc in a less ideal band**

Each correction below is taken alone, with the other parameters held fixed.

*Unequal masses.* If the masses along x and y differ, the curve of constant energy is an ellipse with semi-axes √[2mx(E − Ec)]/ħ and √[2my(E − Ec)]/ħ. Its area is 2π√(mx my)(E − Ec)/ħ², so m is replaced by the geometric mean √(mx my). Masses of 0.400 m0 and 0.625 m0 give 0.500 m0 and leave Nc unchanged. Their arithmetic mean, 0.5125 m0, would overstate Nc by 2.5 %.

*Spin splitting.* Suppose that in each valley one spin state starts at Ec and the other at Ec + Δ, with equal masses. Each pair of copies carries Nc/2, and the upper pair is weakened by a Boltzmann factor. In the dilute limit

Nc(Δ) = Nc [1 + exp(−Δ/(kB T))]/2,

with Ec now the lower edge. For Δ = 3 meV the factor is 0.945, and Nc(Δ) = 1.02×10¹³ cm⁻². For Δ = 30 meV it is 0.657, and Nc(Δ) = 7.1×10¹² cm⁻². When Δ ≫ kB T the factor tends to 1/2 and the band is effectively twofold degenerate. At higher filling this single number is not enough, and the two pairs must be filled separately:

n = (Nc/2){ln[1 + exp(η)] + ln[1 + exp(η − Δ/(kB T))]}.

*Higher valleys.* A set of gS band copies of mass mS, starting at height S above Ec, adds in the dilute limit the fraction

[gS mS/(g m)] exp[−S/(kB T)]

of Nc. For six valleys with one spin state each and mass 0.6 m0, the prefactor is 6 × 0.6/(4 × 0.5) = 1.8. The addition is 3.8 % if S = 0.1 eV and 0.08 % if S = 0.2 eV. At these heights, which are several kB T, a relative change in S alters the addition more than the same relative change in the mass.

*Non-parabolicity.* Measure E from Ec, and let the band flatten at higher energy according to E(1 + αE) = ħ²k²/(2m). The number of states below E is still g k²/(4π), which is now g m E(1 + αE)/(2πħ²). Its derivative is D(1 + 2αE). With E = kB T x and ∫₀^∞ x exp(−x) dx = 1, Nc acquires the factor

1 + 2α kB T.

For α = 0.5 eV⁻¹ this is 1 + 2 × 0.5 × 0.02585, an increase of 2.6 %.

*Temperature.* With m and g fixed, Nc is proportional to T. At 400 K, a plausible temperature for a working chip, it is 1.44×10¹³ cm⁻². The growth is linear because D is constant and the thermal energy window widens in proportion to T.

**The surroundings of the channel**

Let the channel lie on HfO2, with air above and a gate below the oxide. The dielectric constants are roughly 20 and 1. Neither appears in Nc, which depends on the band and the temperature. They do affect how strongly the electrons repel each other and what field is needed to bring them in.

For a charge q on the plane between two dielectrics, try a radial field E(r) of equal strength on both sides. It is parallel to the interface everywhere on the plane away from the charge, so the tangential field is continuous and no other interface charge is required. Gauss's law over two half-spheres gives

ε0(κ1 + κ2) × 2πr² E(r) = q,

E(r) = q/(4πε0 κ r²), with κ = (κ1 + κ2)/2.

The effective constant is the mean, here 10.5. At n = 1×10¹³ cm⁻², a circle containing one electron on average has radius r = 1/√(πn) = 1.78 nm. The repulsion energy of two electrons at that distance is

U = e²/(4πε0 κ r) = 77 meV,

about three times kB T. This is a scale and not a shift of the Fermi level. Screening by the gate, the channel and the other electrons reduces it, while an oxide lattice too slow to follow the electrons would have a smaller dielectric constant and raise it. Its size shows that independent electrons are a working assumption at this density, not a controlled approximation. The calculated 10.9 meV is a result of the band model. How far repulsion moves the real levels is not calculated here.

If the gate alone supplies the electrons, and there is no field above the channel, Gauss's law gives the field in the oxide:

F = en/(ε0 × 20) = 0.90 MV/cm at n = 1×10¹³ cm⁻².

This is about 0.23 of a rough breakdown field of 4 MV/cm, so the density is reachable in this model. Electrons trapped at the interface would require additional field without adding to the mobile density, while positive trapped charge would lower the field needed.

**Comparison with real channels**

The parameters are round values in the regime of monolayer transition-metal dichalcogenides, where two band-edge valleys are a reasonable starting assumption. A mass of roughly half m0 suits the molybdenum compounds; calculated masses for the tungsten compounds are lower, roughly 0.3 to 0.4 m0. The two spin states of a valley, however, do not have exactly equal energy in these materials. Splittings range roughly from a few meV to a few tens of meV, depending on the compound. For the two splittings treated above, this lowers Nc by about 5 % and 34 %, if the two spin branches have equal masses, which real compounds satisfy only approximately. An uncertainty in the mass enters in direct proportion: 0.4 m0 in place of 0.5 m0 lowers Nc by 20 %. If the higher valleys lie at least 0.1 eV above the edge, and the mass is close to 0.5 m0, a value near 1×10¹³ cm⁻² is thus a sound first estimate when the splitting is small compared with kB T, and an overestimate by tens of per cent when it is comparable. For other masses the two effects must be combined: a lighter mass lowers Nc further, while a heavier one can offset the splitting, since m = 0.7 m0 with Δ = 15 meV gives about 1.2×10¹³ cm⁻². Closer valleys can add substantially to Nc and must then be included. The numerical output below lists the values to more digits than such material parameters justify.

Numbers as computed

```
effective mass: 0.50 m0
electron rest mass m0: 9.10938e-31 kg
reduced Planck constant: 1.05457e-34 J s
total degeneracy g, spin included: 4
temperature: 300 K
thermal energy kB T: 4.1419e-21 J
thermal energy kB T: 25.852 meV
density of states D: 4.1773e+14 per eV per cm^2
thermal wavelength: 6.086 nm
Nc from formula: 1.0799e+13 cm^-2
Nc from k-point sum: 1.0799e+13 cm^-2
Nc converted: 1.0799e+17 m^-2
Nc per spin and valley: 2.6998e+12 cm^-2
Nc if four valleys times two spins: 2.1598e+13 cm^-2
n at EF = Ec: 7.4854e+12 cm^-2
density n: 1.0e+12 cm^-2, n/Nc = 0.0926
  EF-Ec, Fermi statistics: -60.31 meV
  EF-Ec, Boltzmann statistics: -61.51 meV
  Boltzmann density excess at true EF: 4.8 %
density n: 1.0e+13 cm^-2, n/Nc = 0.9260
  EF-Ec, Fermi statistics: 10.90 meV
  EF-Ec, Boltzmann statistics: -1.99 meV
  Boltzmann density excess at true EF: 64.6 %
spin splitting 3 meV: factor 0.945, Nc = 1.021e+13 cm^-2
spin splitting 30 meV: factor 0.657, Nc = 7.092e+12 cm^-2
higher valleys: g = 6, mass = 0.60 m0
higher valleys at 0.1 eV add: 3.76 % of Nc
higher valleys at 0.2 eV add: 0.08 % of Nc
non-parabolicity 0.5 per eV raises Nc by: 2.59 %
anisotropic masses: 0.400 and 0.625 m0
geometric mean mass: 0.5000 m0
arithmetic mean mass: 0.5125 m0
Nc error with arithmetic mean: 2.50 %
Nc at 400 K: 1.4399e+13 cm^-2
dielectric constants, HfO2 and air: 20 and 1
mean dielectric constant: 10.5
electron spacing r at n = 1e+13 cm^-2: 1.784 nm
unscreened Coulomb energy at r: 76.9 meV
Coulomb energy over kB T: 2.97
gate field in HfO2 at the same n: 0.905 MV/cm
rough HfO2 breakdown field: 4 MV/cm
gate field over breakdown field: 0.23
```
